Why a more stable surface adduct can lose its ligand more slowly

**Q.** I dose a metal alkyl onto a hydroxylated oxide. The metal first accepts an electron pair from a surface oxygen, forming a Lewis adduct; then a ligand takes the hydroxyl proton and leaves. If I make the adduct more stable, have I not moved the precursor closer to the product?

**A.** Closer in structure, perhaps, but not in the energy still to be climbed. Take as zero the energy of the separated precursor and bare site. Let the adduct lie at −D, with D > 0 the binding energy, the transition state for elimination at E_T, and the product plus released ligand at E_P. The barrier seen from the adduct is the difference of two levels:

E_barrier = E_T − (−D) = E_T + D.

Now increase D by δ and hold E_T and E_P fixed. Then

E_barrier(new) = E_T + D + δ = E_barrier(old) + δ.

The start of the climb has sunk and the pass has stayed where it was.

**Q.** The adduct releases more energy when it forms. Does that not make the whole reaction more favourable?

**A.** No, because the elimination step gives back less. The two steps have the energies

binding: −D − 0 = −D,
elimination: E_P − (−D) = E_P + D,

and their sum is −D + E_P + D = E_P. With round values E_T = 0.20 eV and E_P = −1.20 eV, compare D = 0.70 eV with D = 1.00 eV. Binding goes from −0.70 to −1.00 eV, elimination from −0.50 to −0.20 eV, and the overall energy is −1.20 eV in both cases. The barrier from the adduct rises from 0.90 to 1.20 eV.

For D above 1.20 eV the elimination step would be uphill in energy, although the whole reaction would still release 1.20 eV. It could still proceed, since the departing ligand gains entropy and is pumped away.

**Q.** Could the energy released on binding carry the molecule over the barrier?

**A.** Not by itself. It would lift the molecule back to the gas level, and in the example the pass lies 0.20 eV above that. Together with thermal energy it could suffice, if elimination happened before the released energy leaked into the solid. I assume that it does not, so that the adduct is at the surface temperature when it reacts. Once cooled to 473 K, the weaker adduct of the example lives for 94 ns on average. A freshly formed adduct is hot and can leave or react much sooner, so this lifetime does not show that it cools first. Molecules that leave while hot lower the capture probability. In the example this has little effect on the completion time down to a probability of about 0.01, although by detailed balance it slows the escape of the cooled adduct in proportion. Neglecting those that react while hot is a stronger assumption. In the example worked out below, only about one visit in 4200 ends in product, so a prompt fraction of 10⁻⁴ per capture would already shorten the completion times by about 30%.

**Q.** Why does a deeper starting level slow the reaction, when the pass has not moved?

**A.** A rate constant is a flux divided by a population. Consider one coordinate x with potential V(x), a particle of mass m, and thermal equilibrium in the adduct well. With k the Boltzmann constant and C a normalization, the density at x is C exp(−V(x)/kT). The flux over the pass is the density there times the average forward velocity, with backward velocities counted as zero:

∫₀^∞ v √(m/2πkT) exp(−mv²/2kT) dv = √(m/2πkT) · (kT/m) = √(kT/2πm).

So

flux = C √(kT/2πm) exp(−E_T/kT).

Near its minimum the well is V = −D + mω²x²/2, and the population is a Gaussian integral:

population = C exp(D/kT) √(2πkT/mω²).

In the quotient C cancels, and the two square roots give √(kT/2πm) · √(mω²/2πkT) = ω/2π. Therefore

rate constant = (ω/2π) exp[−(E_T + D)/kT].

Deepening the well leaves the flux at a given C untouched. It multiplies the population by exp(δ/kT). The same traffic over the pass is shared among more waiting adducts, so each one waits longer.

I tested this by evaluating the integrals numerically on a smooth curve with the levels given above, for a particle of mass 1 u at 473 K, where kT = 0.04076 eV. For δ = 0.30 eV the formula predicts a fall by exp(0.30/0.04076) = 1572. When the added well was nearly flat around the minimum, the computed fall was 1564. It must lie slightly below the full factor, since the added well has its full depth at the minimum and less elsewhere.

**Q.** Does a stronger bond not also make the well stiffer?

**A.** Usually it does, and that softens the effect. The population is proportional to 1/ω, so stiffening from ω to ω′ makes the rate constant fall by

(ω/ω′) exp(δ/kT)

instead. On a second curve with ω′/ω = 1.375 this predicts 1572/1.375 = 1143, and the numerical integrals gave 1135. The entropy lost in a tighter well offsets a little of the energy gained.

**Q.** What rate constant do you use for a real adduct, with many modes?

**A.** The one-dimensional result can be written with the classical count of states in the well, q = kT/ħω, because

ω/2π = (kT/h)(ħω/kT) = (kT/h)/q.

With many modes, the count q‡ for the modes of the transition state other than the reaction coordinate appears on top, and the prefactor becomes (kT/h) q‡/q. I take q‡ = q, meaning that the adduct and the transition state have equal thermal contributions to their free energies. Then

k_el = (kT/h) exp[−(E_T + D)/kT].

At 473 K, kT/h = 9.856 × 10¹² s⁻¹. For the weaker adduct the exponent is 0.90/0.04076 = 22.08 and k_el = 2.54 × 10³ s⁻¹. For the stronger one it is 1.20/0.04076 = 29.44 and k_el = 1.61 s⁻¹.

**Q.** Then my surface reaction becomes about 1600 times slower?

**A.** Not necessarily. That factor applies to the rate constant k_el alone, not to the time a site needs to become product. A bare site must first capture a precursor, and most captured precursors may leave again. We need all three rate constants.

For capture, a gas of density p/kT strikes unit area at the rate (p/kT)√(kT/2πm) = p/√(2πmkT), where m is now the precursor mass. If every molecule that hits the area a of a bare site is captured,

k_in = pa/√(2πmkT).

For escape, use detailed balance. Binding costs entropy, because the molecule gives up its freedom in the gas. Let s be this loss at the working pressure, defined so that Ts contains all thermal contributions. The adduct free energy relative to gas and bare site is

G_A = −D + Ts.

If elimination were switched off, equilibrium would give the population ratio adduct/bare = exp(−G_A/kT), and capture would balance escape: k_in × bare = k_out × adduct. Hence

k_out = k_in exp(G_A/kT).

**Q.** How do these combine into a time that I could compare with my pulse?

**A.** Let τ be the mean time for a bare site to become product at constant pressure, and τ_A the mean time still needed once it holds an adduct. A bare site waits 1/k_in for a capture, so

τ = 1/k_in + τ_A.

An adduct lasts 1/(k_out + k_el) on average. With probability k_out/(k_out + k_el) it then escapes and the site starts again:

τ_A = 1/(k_out + k_el) + [k_out/(k_out + k_el)] τ.

Multiply by k_out + k_el and insert τ = 1/k_in + τ_A:

(k_out + k_el) τ_A = 1 + k_out/k_in + k_out τ_A.

The terms k_out τ_A cancel. Dividing by k_el gives τ_A = 1/k_el + k_out/(k_in k_el), and so

τ = 1/k_in + k_out/(k_in k_el) + 1/k_el.

In the middle term, insert k_out/k_in = exp[(−D + Ts)/kT] and 1/k_el = (h/kT) exp[(E_T + D)/kT]. The binding energy cancels:

k_out/(k_in k_el) = (h/kT) exp[(E_T + Ts)/kT].

So the first two terms do not depend on D. The last one, 1/k_el, grows as exp(D/kT). In this model a deeper adduct never shortens τ, but it lengthens it noticeably only when the last term matters.

**Q.** Please put in numbers for a process that I might run.

**A.** Take trimethylindium on a hydroxylated surface during In₂O₃ growth, with mass 159.9 u, 473 K, 0.10 Torr and 0.20 nm² per site. Let s = 2.0 meV/K, so that Ts = 0.946 eV. The energies are round model parameters, not values computed or measured for this surface.

The capture rate is k_in = 2.56 × 10⁴ s⁻¹, so a bare site waits 39 µs. For D = 0.70 eV, G_A = +0.246 eV and k_out = 1.07 × 10⁷ s⁻¹. The three terms are

τ = 0.00004 + 0.1648 + 0.0004 = 0.165 s.

For D = 1.00 eV, G_A = −0.054 eV and k_out = 6.79 × 10³ s⁻¹, giving

τ = 0.00004 + 0.165 + 0.620 = 0.785 s.

Elimination from the adduct is slower by a factor of 1572, but the site's completion time is longer by a factor of 4.75.

**Q.** Where did the rest of the factor go?

**A.** Count the visits. An adduct succeeds with probability k_el/(k_out + k_el), so a site needs (k_out + k_el)/k_el captures on average. That is about 4200 in both cases, since k_out and k_el both contain exp(−D/kT). The weaker adduct stays 94 ns per visit, or 0.4 ms in all; the site spends nearly all its time bare, waiting for the next capture. The stronger adduct stays 0.147 ms per visit, or 0.62 s in all. Stabilization lengthens the visits without changing how many are needed, and this is felt once the visits take up a good part of the total time.

**Q.** Is there a rule for when I will notice it?

**A.** Differentiate τ with respect to D/kT. Only 1/k_el depends on it, and an exponential is its own derivative:

dτ/d(D/kT) = 1/k_el.

Dividing by τ,

d ln τ/d(D/kT) = (1/k_el)/τ.

The total time spent as adduct is the number of visits times the length of each:

[(k_out + k_el)/k_el] · [1/(k_out + k_el)] = 1/k_el.

So the sensitivity equals the adduct's share of the waiting time. A share near zero means that τ hardly responds; a share near one means that it grows by the full Boltzmann factor.

The last term of τ divided by the middle one is k_in/k_out = exp(−G_A/kT). They are equal at G_A = 0, that is, at D = Ts. Here this is 0.946 eV, where the share is 0.500. The values around it are:

D = 0.70 eV: τ = 0.165 s, share 0.002
D = 0.80 eV: τ = 0.169 s, share 0.027
D = 0.90 eV: τ = 0.218 s, share 0.244
D = 1.00 eV: τ = 0.785 s, share 0.790
D = 1.10 eV: τ = 7.37 s, share 0.978

The first 0.10 eV of stabilization costs about 3% in time, the last a factor of 9.4, close to the full factor exp(0.10/0.04076) = 11.6. Numerical integration of the rate equations for bare site, adduct and product agreed with the formula for τ within one part in 10⁴ at all five depths, and its slopes agreed with the shares within 0.005.

**Q.** Can I overcome a slow adduct by raising the pressure?

**A.** Only in part. At fixed temperature k_in is proportional to p, while k_out and k_el belong to the adduct and do not depend on p. The first two terms of τ therefore fall as 1/p, and 1/k_el remains. For the stronger adduct no pressure brings the mean time below 0.62 s in this model. A higher pressure also makes binding cost less entropy, so the crossover D = Ts moves to smaller D.

**Q.** What does this do to a one-second pulse?

**A.** Capture and escape are fast compared with τ here, so bare sites and adducts soon reach a steady ratio. The unfinished sites then decay almost as a single exponential:

converted fraction ≈ 1 − exp(−t/τ).

For t = 1 s the exponents are 1/0.165 = 6.05 and 1/0.785 = 1.27. The converted fractions are 0.998 and 0.720, and the integrated rate equations agree within 0.001. The same pulse nearly saturates the surface in one case and leaves over a quarter of the sites unreacted in the other.

**Q.** Many of those sites hold adducts. Will they not finish during the purge?

**A.** With the parameters of the example very few do. About 0.79 of the unfinished 0.28 are adducts, or 0.22 of all sites. With the precursor gas removed and no recapture, the fraction of adducts that reacts is

k_el/(k_el + k_out) = 1/(1 + k_out/k_el) = 2.4 × 10⁻⁴.

It is the same for both depths, because stabilization slows both exits by the same factor. Nearly all adducts eventually escape, with a mean lifetime of about 0.1 µs for the weaker and about 0.15 ms for the stronger; after five such lifetimes fewer than 1% remain. Here a longer purge does not repair the short dose; a longer pulse does. This rests on a pass well above the gas level and on full capture, since k_out/k_el = k_in (h/kT) exp[(E_T + Ts)/kT]. The reacting fraction is 0.031 for E_T = 0 and 0.27 for E_T = −0.10 eV; with E_T = 0.20 eV it is 0.023 for a capture probability of 0.01 and 0.19 for 0.001. In such cases the purge does finish a noticeable part of the adducts.

**Q.** You have held the transition state fixed throughout. Is that realistic?

**A.** It is a premise, and chemistry need not respect it. It is plausible when the added stabilization comes from a contact that must be given up before the ligand can meet the proton, such as a hydrogen bond to a neighbouring hydroxyl. If the stronger metal–oxygen bond persists in the transition state, that level sinks too.

Let it sink by αδ. The barrier from the adduct becomes

(E_T − αδ) + (D + δ) = E_T + D + (1 − α)δ.

For 0 < α < 1 it still rises, by less than δ. But the middle term of τ, governed by the height of the pass above the gas, falls by exp(−αδ/kT), and the last term falls by the same factor relative to the fixed-pass case. Neglecting the tiny 1/k_in,

τ(α) ≈ τ(0) exp(−αδ/kT).

With τ(0) = 0.785 s for the stronger adduct, τ(α) equals the weaker adduct's 0.165 s at

α = (kT/δ) ln 4.75 = (0.04076/0.30) × 1.558 = 0.21.

Above this fraction the stronger adduct makes the whole reaction faster. At α = 0.5, k_el is 64 s⁻¹, still 40 times below the weaker adduct's value, yet τ is 0.020 s, about eight times shorter than 0.165 s. Slower elimination from the adduct and faster conversion of the surface can therefore occur together.

**Q.** How far should I trust the example for a real reactor?

**A.** Trust the direction under the stated premises, and treat the seconds as illustrative. The temperature, pressure and site area are ordinary for this kind of deposition. Binding energies of several tenths of an eV are a rough expectation for metal alkyls on hydroxylated oxides; 1.00 eV and more is at the strong end. The assumption most open to doubt is the fixed transition state, which, as just shown, can reverse the effect on τ. The assumption of independent sites also fails for a molecule as bulky as trimethylindium. If crowding raised the adduct by 0.10 eV and left the transition state alone, D = 1.00 eV would act like 0.90 eV, and τ would drop from 0.785 to 0.218 s.

**Q.** And the entropy and the temperature?

**A.** Both matter through Ts. An estimate that turns the three translations of the gas molecule into soft vibrations of 5 meV gives a binding cost of 1.89 meV/K, near the chosen 2.0. Hindered rotation would add to it, roughly a few tenths of a meV/K, so the chosen value is probably low and the example probably overstates how much the deeper adduct lengthens τ. With 0.2 meV/K more loss in adduct and transition state alike, the ratio of the two completion times falls from 4.75 to 1.37, because the stronger adduct then no longer dominates the waiting time. Turning the three rotations of trimethylindium into librations of 5 meV as well costs about 0.4 meV/K, about 2.3 meV/K in all, and the ratio is then only about 1.15.

Temperature acts in the same way. With pressure, energies and s held fixed, Ts is 0.846 eV at 423 K and 1.046 eV at 523 K. The stronger adduct lies beyond the crossover in the first case and short of it in the second. The time ratio is 68 at 423 K and 1.36 at 523 K. If a strong adduct is limiting the pulse, a warmer surface is the natural remedy, provided the precursor does not decompose there and the oxide keeps enough of its hydroxyls.

**Q.** What else have you left out?

**A.** Four smaller effects and one large uncertainty. If the bond follows a Morse curve of fixed range, its curvature is proportional to D, so its frequency rises by √(1.00/0.70) = 1.20 and the stronger adduct's k_el is larger by that factor. Proton tunnelling, in the lowest-order Wigner correction with a barrier quantum of 0.12 eV, multiplies k_el by

1 + (1/24)(0.12/0.04076)² = 1.36

for both adducts, leaving their ratio unchanged if the barrier top is the same. With u = 0.12/0.04076 = 2.94 the lowest order falls short: the full factor for a parabolic barrier, (u/2)/sin(u/2), is 1.48. A capture probability of 0.01 instead of one changes the weaker adduct's time from 0.165 to 0.169 s. Return of the released ligand has a rate below 0.012 s⁻¹ per product site, an upper bound that ignores the entropy lost on return; this is about 1% of 1/τ for the stronger adduct.

The large uncertainty is in the energies: an error of 0.1 eV in a barrier changes its rate constant by a factor of 11.6 at 473 K. To judge a precursor, one therefore needs the adduct and the transition state at the same level of theory, both measured from the gas, together with the entropy each loses relative to the gas. The depth of the adduct alone does not tell whether the surface reaction will be slow. The complete set of values is in the numerical output below.

Computed results

```
temperature 473 K, kT = 0.04076 eV
pressure 0.10 Torr, site area 0.20 nm2
precursor mass 159.9 u
transition state 0.20 eV, product -1.20 eV
entropy lost on binding 2.00 meV/K
T times entropy loss = crossover depth 0.946 eV
adduct share of time at crossover 0.500
attempt factor kT/h = 9.856e+12 /s
capture rate k_in = 2.555e+04 /s
energy curve, weak then strong adduct (same stiffness):
  adduct -0.70, barrier from adduct 0.90 eV
  elimination step -0.50, overall -1.20 eV
  adduct -1.00, barrier from adduct 1.20 eV
  elimination step -0.20, overall -1.20 eV
curve rate falls by factor 1564
Boltzmann factor exp(delta/kT) = 1572
stiffer curve: frequency ratio 1.375
stiffer curve: rate falls by factor 1135
site kinetics by binding energy:
  D=0.70 eV: barrier 0.90 eV, G_A +0.246 eV
    k_el 2.537e+03 /s, k_out 1.068e+07 /s
    mean time 0.1652 s, adduct share 0.0024
  D=0.80 eV: barrier 1.00 eV, G_A +0.146 eV
    k_el 2.182e+02 /s, k_out 9.182e+05 /s
    mean time 0.1694 s, adduct share 0.0271
  D=0.90 eV: barrier 1.10 eV, G_A +0.046 eV
    k_el 1.876e+01 /s, k_out 7.897e+04 /s
    mean time 0.2181 s, adduct share 0.2444
  D=1.00 eV: barrier 1.20 eV, G_A -0.054 eV
    k_el 1.614e+00 /s, k_out 6.791e+03 /s
    mean time 0.7846 s, adduct share 0.7899
  D=1.10 eV: barrier 1.30 eV, G_A -0.154 eV
    k_el 1.388e-01 /s, k_out 5.841e+02 /s
    mean time 7.3711 s, adduct share 0.9776
mean-time ratio strong/weak 4.75
converted in 1 s: weak 0.998, strong 0.720
purge, adducts that react: 2.38e-04, 2.38e-04
purge, adduct lifetime: 9.36e-08 s, 1.47e-04 s
half-following TS: k_el 64.0 /s, time 0.0198 s
critical following fraction 0.212
neglected effects:
  soft-mode estimate of binding cost 1.89 meV/K (modes 5 meV)
  0.2 meV/K more entropy loss: time ratio 1.37
  Morse stiffening: k_el of strong adduct x 1.20
  tunnelling (quantum 0.12 eV): both k_el x 1.36
  sticking 0.01: weak-adduct time 0.1691 s
  0.1 eV error in a barrier: factor 11.6
  ligand return, upper bound 1.19e-02 /s
  at 423 K: time ratio strong/weak 68.11
  at 523 K: time ratio strong/weak 1.36
```
